# The largest disorientation between two cubic crystals: a program that tests the result

```python
"""Largest disorientation of two cubic crystals.

Result under test: the smallest rotation angle among g_i D g_j, with g_i and
g_j in the 24 proper rotations of the cube, never exceeds
    2 arccos((2 + sqrt 2)/4),
and one class of misorientations D reaches it.
D = A^T B takes coordinates in crystal B to coordinates in crystal A.
r = n tan(angle/2) is the Rodrigues vector of a rotation about unit axis n.
Printed angles are in degrees unless marked rad.
"""
from itertools import permutations, product
import numpy as np
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12)


def random_rotations(count):
    return Rotation.from_quat(rng.normal(size=(count, 4)))


def cube_rotations():
    found = []
    for order in permutations(range(3)):
        for signs in product((1, -1), repeat=3):
            matrix = np.zeros((3, 3))
            matrix[np.arange(3), order] = signs
            if np.linalg.det(matrix) > 0:
                found.append(matrix)
    return np.array(found)


def angle_from_trace(trace):
    return np.degrees(np.arccos(np.clip((trace - 1) / 2, -1, 1)))


def equivalent_traces(D, group):
    return np.einsum('...ij,gji->...g', D, group)


def disorientation(D, group):
    return angle_from_trace(equivalent_traces(D, group).max(axis=-1))


def rodrigues(R):
    skew = np.stack([R[..., 2, 1] - R[..., 1, 2],
                     R[..., 0, 2] - R[..., 2, 0],
                     R[..., 1, 0] - R[..., 0, 1]], axis=-1)
    trace = np.trace(R, axis1=-2, axis2=-1)
    return skew / (1 + trace)[..., None]


def farthest_rotation(group, starts=30):
    """Minimize the largest equivalent trace by constrained optimization."""
    def slack(x):
        D = Rotation.from_rotvec(x[:3]).as_matrix()
        return x[3] - equivalent_traces(D, group)

    best = 0.0
    for start in random_rotations(starts).as_rotvec():
        answer = minimize(lambda x: x[3], np.append(start, 3.0),
                          method='SLSQP',
                          constraints={'type': 'ineq', 'fun': slack},
                          options={'ftol': 1e-12, 'maxiter': 200})
        D = Rotation.from_rotvec(answer.x[:3]).as_matrix()
        best = max(best, float(disorientation(D, group)))
    return best


cube = cube_rotations()
assert len(cube) == 24
identity_index = int(np.argmax(np.trace(cube, axis1=1, axis2=2)))
root2 = np.sqrt(2)
cos_half_bound = (2 + root2) / 4
bound = np.degrees(2 * np.arccos(cos_half_bound))
t = root2 - 1
corner = np.array([t, t, 1 - 2 * t])

# Full two-sided definition against the one-sided and quaternion forms.
few = random_rotations(500)
few_matrices = few.as_matrix()
two_sided = np.einsum('aij,njk,bki->nab', cube, few_matrices, cube,
                      optimize=True)
full_angle = angle_from_trace(two_sided.max(axis=(1, 2)))
assert np.allclose(full_angle, disorientation(few_matrices, cube), atol=1e-5)
sorted_q = -np.sort(-np.abs(few.as_quat()), axis=1)
cos_half = np.max([sorted_q[:, 0], sorted_q[:, :2].sum(axis=1) / root2,
                   sorted_q.sum(axis=1) / 2], axis=0)
quaternion_angle = np.degrees(2 * np.arccos(np.clip(cos_half, -1, 1)))
assert np.allclose(full_angle, quaternion_angle, atol=1e-5)

# Region of least-angle rotations and the chain of inequalities.
sample = random_rotations(200000).as_matrix()
traces = equivalent_traces(sample, cube)
nearest = traces.argmax(axis=1)
own_r = -np.sort(-np.abs(rodrigues(sample)), axis=1)
inside = (own_r[:, 0] <= t) & (own_r.sum(axis=1) <= 1)
assert np.array_equal(inside, nearest == identity_index)
reduced = sample @ cube[nearest]
r = -np.sort(-np.abs(rodrigues(reduced)), axis=1)
r_squared = (r * r).sum(axis=1)
assert np.all(r_squared <= r @ corner + 1e-12)
assert np.all(r @ corner <= corner @ corner + 1e-12)
sample_max = angle_from_trace(traces.max(axis=1)).max()
assert sample_max <= bound + 1e-9

# Maximum found from matrix traces alone.
optimized = farthest_rotation(cube)
assert abs(optimized - bound) < 1e-3

# Two 45 degree turns about perpendicular cube axes reach the bound.
maximizer = (Rotation.from_euler('x', 45, degrees=True)
             * Rotation.from_euler('y', 45, degrees=True)).as_matrix()
max_traces = equivalent_traces(maximizer, cube)
assert abs(disorientation(maximizer, cube) - bound) < 1e-9
assert abs(max_traces.max() - (root2 + 0.5)) < 1e-12
ties = int(np.sum(max_traces > max_traces.max() - 1e-9))
assert ties == 4
next_angle = angle_from_trace(
    max_traces[max_traces < max_traces.max() - 1e-9].max())
max_quaternion = np.array([2 + root2, root2, root2, 2 - root2]) / 4
from_quaternion = Rotation.from_quat(np.roll(max_quaternion, -1)).as_matrix()
assert np.allclose(from_quaternion, maximizer, atol=1e-12)
assert np.allclose(rodrigues(maximizer), corner, atol=1e-12)

# Every corner of the region belongs to the class of this one rotation.


def key(matrix):
    return tuple(np.round(np.asarray(matrix).ravel(), 6) + 0.0)


orbit = {key(g @ maximizer @ h) for g in cube for h in cube}
corner_vectors = {tuple(np.array(signs) * corner[list(order)])
                  for order in ((0, 1, 2), (0, 2, 1), (2, 0, 1))
                  for signs in product((1, -1), repeat=3)}
assert len(corner_vectors) == 24
for vector in corner_vectors:
    vector = np.array(vector)
    length = np.linalg.norm(vector)
    rotation = Rotation.from_rotvec(2 * np.arctan(length) * vector / length)
    assert key(rotation.as_matrix()) in orbit
assert len(orbit) == 144

# Cubic classes with only 12 proper rotations have a larger bound.
tetrahedral = np.array([g for g in cube if np.linalg.det(np.abs(g)) > 0])
assert len(tetrahedral) == 12
tetrahedral_max = farthest_rotation(tetrahedral)
assert abs(tetrahedral_max - 90) < 1e-3

# Hexagonal crystals: optimization against the corner of a 12-sided prism.
turns = [Rotation.from_euler('z', 60 * k, degrees=True) for k in range(6)]
flip = Rotation.from_euler('x', 180, degrees=True)
hexagonal = np.array([p.as_matrix() for p in turns]
                     + [(p * flip).as_matrix() for p in turns])
hexagonal_max = farthest_rotation(hexagonal)
prism_corner = np.sqrt(1 / np.cos(np.pi / 12)**2 + np.tan(np.pi / 12)**2)
assert abs(hexagonal_max - np.degrees(2 * np.arctan(prism_corner))) < 1e-3

# Worked example: two fcc cobalt grains, chosen Bunge Euler angles.
euler_A, euler_B = (20, 35, 10), (110, 80, 55)
A = Rotation.from_euler('ZXZ', euler_A, degrees=True).as_matrix()
B = Rotation.from_euler('ZXZ', euler_B, degrees=True).as_matrix()
D = A.T @ B
example_traces = equivalent_traces(D, cube)
best_g = cube[example_traces.argmax()]
D_reduced = D @ best_g
example_r = rodrigues(D_reduced)
example_angle = float(disorientation(D, cube))
r_angle = np.degrees(2 * np.arctan(np.linalg.norm(example_r)))
assert abs(example_angle - r_angle) < 1e-8
example_axis = example_r / np.linalg.norm(example_r)
second_angle = angle_from_trace(np.sort(example_traces)[-2])

# Orientation-mapping error in both grains.
map_error = 0.5
axes = rng.normal(size=(2, 5000, 3))
axes /= np.linalg.norm(axes, axis=2, keepdims=True)
error_A = Rotation.from_rotvec(np.radians(map_error) * axes[0]).as_matrix()
error_B = Rotation.from_rotvec(np.radians(map_error) * axes[1]).as_matrix()
noisy_D = np.swapaxes(error_A @ A, 1, 2) @ (error_B @ B)
error_change = np.abs(disorientation(noisy_D, cube) - example_angle).max()
assert error_change <= 2 * map_error + 1e-8

# Tilt of lattice directions by film strain.
strain = 0.003
polar = np.linspace(0.001, np.pi / 2 - 0.001, 20001)
strained = np.arctan2((1 + strain) * np.sin(polar),
                      (1 - strain) * np.cos(polar))
strain_tilt = np.degrees(np.abs(strained - polar).max())
assert abs(strain_tilt - np.degrees(strain)) < 1e-4


def show(values, digits=4):
    return ' '.join(f'{x + 0.0:.{digits}f}'
                    for x in np.round(np.asarray(values), digits))


print(f'Bound: cos(half angle) = {cos_half_bound:.6f}')
print(f'Bound: angle = {bound:.4f} deg = {np.radians(bound):.5f} rad')
print(f'Face distance t = {t:.6f}')
print('Corner vector v =', show(corner, 6))
print(f'v.v = {corner @ corner:.6f}')
print(f'Maximum from optimization = {optimized:.3f} deg')
print(f'Number of random rotations = {len(sample)}')
print(f'Largest disorientation among them = {sample_max:.3f} deg')
print('Maximizer quaternion =', show(max_quaternion, 6))
print('Maximizer axis =', show(corner / np.linalg.norm(corner)))
for row_number, row in enumerate(maximizer, 1):
    print(f'Maximizer matrix row {row_number} =', show(row))
print(f'Maximizer trace = {np.trace(maximizer):.6f}')
print(f'Number of tied least-angle equivalents = {ties}')
print(f'Next larger equivalent angle = {next_angle:.3f} deg')
print(f'Distinct rotations in maximizer class = {len(orbit)}')
print(f'Maximum with only 12 cubic rotations = {tetrahedral_max:.3f} deg')
print('Example: fcc Co grain A Euler angles (deg) =', *euler_A)
print('Example: fcc Co grain B Euler angles (deg) =', *euler_B)
for row_number, row in enumerate(D, 1):
    print(f'Example D row {row_number} =', show(row))
print(f'Example trace of D = {np.trace(D):.4f}')
print(f'Example angle before reduction = '
      f'{angle_from_trace(np.trace(D)):.3f} deg')
for row_number, row in enumerate(best_g, 1):
    print(f'Example best g row {row_number} =', show(row, 0))
print(f'Example largest trace of D g = {example_traces.max():.4f}')
print('Example reduced vector r =', show(example_r))
print(f'Example sum of |r_i| = {np.abs(example_r).sum():.4f}')
print('Example axis in crystal A =', show(example_axis))
print(f'Example disorientation = {example_angle:.3f} deg')
print(f'Example second-smallest angle = {second_angle:.3f} deg')
print(f'Example distance below bound = {bound - example_angle:.3f} deg')
print(f'Mapping error assumed per grain = {map_error:.1f} deg')
print(f'Largest sampled change from mapping error = {error_change:.3f} deg')
print(f'Film strain assumed, in plane = {100 * strain:.1f} %')
print(f'Film strain assumed, out of plane = {-100 * strain:.1f} %')
print(f'Largest lattice-direction tilt from strain = {strain_tilt:.3f} deg')
print(f'Maximum for two hcp grains = {hexagonal_max:.3f} deg')
print(f'Excess of hcp maximum over cubic = {hexagonal_max - bound:.3f} deg')
print('all assertions hold')
```

Printed output:

```
Bound: cos(half angle) = 0.853553
Bound: angle = 62.7994 deg = 1.09606 rad
Face distance t = 0.414214
Corner vector v = 0.414214 0.414214 0.171573
v.v = 0.372583
Maximum from optimization = 62.799 deg
Number of random rotations = 200000
Largest disorientation among them = 62.683 deg
Maximizer quaternion = 0.853553 0.353553 0.353553 0.146447
Maximizer axis = 0.6786 0.6786 0.2811
Maximizer matrix row 1 = 0.7071 0.0000 0.7071
Maximizer matrix row 2 = 0.5000 0.7071 -0.5000
Maximizer matrix row 3 = -0.5000 0.7071 0.5000
Maximizer trace = 1.914214
Number of tied least-angle equivalents = 4
Next larger equivalent angle = 90.000 deg
Distinct rotations in maximizer class = 144
Maximum with only 12 cubic rotations = 90.000 deg
Example: fcc Co grain A Euler angles (deg) = 20 35 10
Example: fcc Co grain B Euler angles (deg) = 110 80 55
Example D row 1 = 0.0219 -0.1583 0.9871
Example D row 2 = 0.9431 -0.3245 -0.0729
Example D row 3 = 0.3318 0.9326 0.1422
Example trace of D = -0.1604
Example angle before reduction = 125.463 deg
Example best g row 1 = 0 1 0
Example best g row 2 = 0 0 1
Example best g row 3 = 1 0 0
Example largest trace of D g = 2.8628
Example reduced vector r = 0.1699 -0.0778 -0.0245
Example sum of |r_i| = 0.2723
Example axis in crystal A = 0.9014 -0.4129 -0.1302
Example disorientation = 21.347 deg
Example second-smallest angle = 71.234 deg
Example distance below bound = 41.452 deg
Mapping error assumed per grain = 0.5 deg
Largest sampled change from mapping error = 0.993 deg
Film strain assumed, in plane = 0.3 %
Film strain assumed, out of plane = -0.3 %
Largest lattice-direction tilt from strain = 0.172 deg
Maximum for two hcp grains = 93.841 deg
Excess of hcp maximum over cubic = 31.042 deg
all assertions hold
```
